# Why does a saturated transistor keep a small collector-emitter voltage, even with the collector open?

**Question.** I am modelling a germanium alloy transistor used as a switch. It is an npn device with forward gain $\beta_F$ = 60 and reverse gain $\beta_R$ = 20, held at 300 K and driven by a base current of 1 mA. When I leave the collector open, the Ebers-Moll model still gives a small positive $V_{CE}$. Where does this offset come from, what does $V_{CE}$ become once the collector carries a load current, and why does the offset shrink when I swap emitter and collector? I would like to see the answer from the terminal equations and also from the carriers in the base.

---

**Answer.** With the forced gain $s=I_C/I_B$, which the external circuit sets, the saturation voltage is

$$V_{CE,\mathrm{sat}}=V_T\ln\frac{1/\alpha_R+s/\beta_R}{1-s/\beta_F},\qquad V_T=\frac{k_BT}{q}.$$

At $s=0$ this leaves the offset $V_T\ln(1/\alpha_R)$. With emitter and collector swapped, the offset is $V_T\ln(1/\alpha_F)$.

## Conventions

- $I_B>0$ and $I_C$ are counted into the device and $I_E$ out of it, so $I_E=I_B+I_C$.
- $V_{BE}$ and $V_{BC}$ are the junction voltages, positive in forward bias, and $V_{CE}=V_{BE}-V_{BC}$.
- $\beta_F=I_C/I_B$ at $V_{BC}=0$, and $\beta_R=-I_E/I_B$ at $V_{BE}=0$.
- $\alpha=\beta/(1+\beta)$ for each direction, hence $1/\alpha=1+1/\beta$ and $(1-\alpha)/\alpha=1/\beta$.

For a pnp device, reverse the sign of every voltage and current.

## Route 1: invert the terminal equations

The Ebers-Moll model describes the transistor by two diode currents,

$$I_F=I_{ES}\left(e^{V_{BE}/V_T}-1\right),\qquad I_R=I_{CS}\left(e^{V_{BC}/V_T}-1\right),$$

each of which passes a fraction $\alpha$ to the opposite junction:

$$I_E=I_F-\alpha_R I_R,\qquad I_C=\alpha_F I_F-I_R.$$

The saturation currents obey the reciprocity relation $\alpha_F I_{ES}=\alpha_R I_{CS}\equiv I_S$.

**Step 1: currents.** Subtracting the two terminal currents gives the base current, so the controlled quantities are

$$\begin{pmatrix}I_C\\ I_B\end{pmatrix}=\begin{pmatrix}\alpha_F&-1\\ 1-\alpha_F&1-\alpha_R\end{pmatrix}\begin{pmatrix}I_F\\ I_R\end{pmatrix}.$$

The determinant is $\alpha_F(1-\alpha_R)+(1-\alpha_F)=1-\alpha_F\alpha_R$, which is positive. Inversion gives

$$I_F=\frac{I_B+(1-\alpha_R)I_C}{1-\alpha_F\alpha_R},\qquad I_R=\frac{\alpha_F I_B-(1-\alpha_F)I_C}{1-\alpha_F\alpha_R}.$$

**Step 2: voltages.** Solve the diode laws for the exponentials and use reciprocity to replace $I_{ES}$ and $I_{CS}$:

$$e^{V_{BE}/V_T}=1+\frac{\alpha_F I_F}{I_S},\qquad e^{V_{BC}/V_T}=1+\frac{\alpha_R I_R}{I_S}.$$

Their quotient is $e^{V_{CE}/V_T}$. Insert the currents from step 1 and divide numerator and denominator by $\alpha_F\alpha_R I_B/[(1-\alpha_F\alpha_R)I_S]$. The diode term in the numerator becomes

$$\frac{1+(1-\alpha_R)s}{\alpha_R}=\frac1{\alpha_R}+\frac{s}{\beta_R},$$

and the one in the denominator becomes

$$1-\frac{(1-\alpha_F)s}{\alpha_F}=1-\frac{s}{\beta_F}.$$

Each leading 1 turns into the same small quantity $\delta$. Therefore

$$V_{CE}=V_T\ln\frac{1/\alpha_R+s/\beta_R+\delta}{1-s/\beta_F+\delta},$$

$$\delta=\frac{I_S}{I_B}\left(\frac1{\alpha_F\alpha_R}-1\right)=\frac{I_S}{I_B}\left(\frac1{\beta_F}+\frac1{\beta_R}+\frac1{\beta_F\beta_R}\right).$$

**Step 3: strong forward bias.** When $\delta$ is small compared with both $1/\alpha_R+s/\beta_R$ and $1-s/\beta_F$, it can be dropped. This leaves the stated formula, from which $I_S$ has cancelled. Both terms are positive for $-(\beta_R+1)<s<\beta_F$.

**Step 4: offsets.** An open collector means $s=0$, so

$$V_{CE}=V_T\ln\frac1{\alpha_R}=V_T\ln\left(1+\frac1{\beta_R}\right).$$

In the inverted connection the emitter lead takes the load current. Call its ratio to the base current $s'=-I_E/I_B$. Since $I_C=I_E-I_B$, this is the same device at $s=-(1+s')$. Putting that into the formula and changing the sign of the voltage gives

$$V_{EC,\mathrm{sat}}=V_T\ln\frac{1/\alpha_F+s'/\beta_F}{1-s'/\beta_R}.$$

The labels F and R have changed places. With the emitter lead open, $s'=0$ and

$$V_{EC}=V_T\ln\frac1{\alpha_F}=V_T\ln\left(1+\frac1{\beta_F}\right).$$

Because $y-y^2/2<\ln(1+y)<y$ for $y>0$, this offset lies below $V_T/\beta_F$ by less than $V_T/(2\beta_F^2)$. The swap lowers the offset whenever $\beta_F>\beta_R$.

## Route 2: follow the electrons through the base

This route starts from diffusion and uses neither the Ebers-Moll equations nor the reciprocity relation.

**Step 1: voltage as a density ratio.** Let the neutral p-type base extend from the emitter edge $x=0$ to the collector edge $x=W$. By the law of the junction, the electron densities at these edges are $n_0e^{V_{BE}/V_T}$ and $n_0e^{V_{BC}/V_T}$, where $n_0$ is the equilibrium density. Let $n_E$ and $n_C$ be the excess densities above $n_0$. If both are much larger than $n_0$, then

$$V_{CE}=V_T\ln\frac{n_E}{n_C}.$$

The task is to find the density ratio that the terminal currents demand.

**Step 2: diffusion with recombination.** In a uniform base without an electric field, the excess density obeys $n''=n/L^2$, where $L$ is the diffusion length. The solution with the required edge values is

$$n(x)=\frac{n_E\sinh[(W-x)/L]+n_C\sinh(x/L)}{\sinh(W/L)}.$$

Electrons moving towards the collector carry a conventional current towards the emitter, of size $J(x)=-qAD_n\,n'(x)$, with area $A$ and diffusion coefficient $D_n$. Define

$$k=\frac{qAD_n}{L\sinh(W/L)},\qquad h=\frac{qAD_n}{L}\tanh\frac{W}{2L}.$$

Differentiating $n(x)$ and using $(\cosh w-1)/\sinh w=\tanh(w/2)$ gives the edge currents

$$J(0)=k(n_E-n_C)+h\,n_E,\qquad J(W)=k(n_E-n_C)-h\,n_C.$$

The $k$ terms describe electrons that cross the base. The $h$ terms describe recombination within it, since $J(0)-J(W)=h(n_E+n_C)$.

**Step 3: hole currents.** The base also injects holes into the emitter and collector regions. Each hole current is proportional to $e^{V/V_T}-1$ of its junction and hence to the excess electron density there. Write these currents as $G_En_E$ and $G_Cn_C$. The first adds to $I_E$, and the second leaves through the collector lead and reduces $I_C$. With $H_E=h+G_E$ and $H_C=h+G_C$,

$$I_C=k(n_E-n_C)-H_Cn_C,$$

$$I_E=k(n_E-n_C)+H_En_E,$$

$$I_B=H_En_E+H_Cn_C.$$

**Step 4: identify the gains.** Setting $n_C=0$ gives $\beta_F=k/H_E$. Setting $n_E=0$ gives $\beta_R=k/H_C$. The same $k$ appears in both because diffusion across the base has the same conductance in either direction.

**Step 5: solve for the ratio.** Let $r=n_E/n_C$ and divide $I_C$ by $I_B$:

$$s=\frac{r-1-1/\beta_R}{r/\beta_F+1/\beta_R}.$$

Multiply out and collect the terms in $r$:

$$r\left(1-\frac{s}{\beta_F}\right)=1+\frac1{\beta_R}+\frac{s}{\beta_R}.$$

Since $1+1/\beta_R=1/\alpha_R$, the voltage $V_T\ln r$ is the stated saturation voltage.

**Step 6: where the offset comes from.** Suppose first that $V_{CE}=0$. Then $n_E=n_C$, no net electron current crosses the base through the $k$ term, and the collector current is $-H_Cn_C$. This is the collector junction's share of the base current, and it corresponds to

$$s=-\frac{\beta_F}{\beta_F+\beta_R}.$$

An open collector lead cannot carry this current. It has to be balanced by electrons arriving from the emitter:

$$k(n_E-n_C)=H_Cn_C\quad\Rightarrow\quad\frac{n_E}{n_C}=1+\frac1{\beta_R}=\frac1{\alpha_R}.$$

The offset is the voltage that maintains this density difference. With the emitter lead open instead, $I_E=0$ requires $k(n_C-n_E)=H_En_E$. Then $n_C/n_E=1+1/\beta_F=1/\alpha_F$, which is the inverted offset. It is smaller when $H_E<H_C$, that is, when $\beta_F>\beta_R$.

## What each route assumes

**Route 1** takes these as premises:

- both diode laws have the exponent $V/V_T$;
- $\alpha_F$ and $\alpha_R$ do not depend on current or voltage;
- reciprocity, $\alpha_FI_{ES}=\alpha_RI_{CS}$, holds.

It needs no base profile, base width or junction geometry.

**Route 2** takes these as premises:

- the base is one-dimensional, uniformly doped and field-free, with a width independent of bias;
- injection is low, so recombination is linear in the excess density;
- the law of the junction holds at both edges;
- the hole currents are proportional to $e^{V/V_T}-1$, and recombination in the depletion layers is left out.

It derives reciprocity. The current transferred to the far junction is $kn_E$ in one direction and $kn_C$ in the other, so $\alpha_FI_{ES}=kn_0=\alpha_RI_{CS}$.

**Both routes** describe a steady state at one temperature, leave out ohmic voltage drops between junctions and terminals, and use strong forward bias at both junctions for the short formula.

## Numbers for your switch

At 300 K, $V_T$ = 25.9 mV. Your gains give $\alpha_F$ = 0.984 and $\alpha_R$ = 0.952. The table compares the two connections at equal ratios of load current to base current.

| Load current / base current | Normal $V_{CE}$ (mV) | Inverted $V_{EC}$ (mV) |
|---:|---:|---:|
| 0 | 1.26 | 0.427 |
| 2 | 4.49 | 3.99 |
| 10 | 16.0 | 22.3 |
| 15 | 22.6 | 41.9 |

The simple estimate $V_T/\beta_F$ for the inverted offset is 0.431 mV.

To check the strong-bias step, take an assumed $I_S$ of 0.001 mA. Then $\delta$ = 6.75 × 10⁻⁵. At a forced gain of 10, the normal connection has 16.0431 mV without $\delta$ and 16.0422 mV with it.

**When does swapping help?** The inverted connection starts with the lower voltage but loses this advantage as the load grows. Put $a=1/\beta_F$ and $b=1/\beta_R$, and set the arguments of the two logarithms equal at the same load ratio $s$:

$$(1+b+bs)(1-bs)=(1+a+as)(1-as).$$

Multiplying out gives

$$1+b-b^2s(1+s)=1+a-a^2s(1+s).$$

For $a\ne b$, division by $b-a$ leaves

$$s(1+s)=\frac1{a+b}=\frac{\beta_F\beta_R}{\beta_F+\beta_R}.$$

For your gains the positive root is $s$ = 3.41, a load current of 3.41 mA. Below it the inverted connection has the lower saturation voltage, and above it the normal connection does.

**How does the voltage rise with load?** At fixed base current, differentiating the saturation formula gives

$$\frac{dV_{CE}}{dI_C}=\frac{V_T}{I_B}\left(\frac1{\beta_R+1+s}+\frac1{\beta_F-s}\right).$$

Both terms are positive in saturation, so $V_{CE}$ rises steadily with the load current. At zero collector current the slope is 1.66 Ω for your base drive. For small load currents, the switch in this model therefore acts as a source of 1.26 mV in series with that resistance.